# Why argon resonance light outlasts its natural lifetime after power-off: a numerical check

```python
"""Trapping of argon resonance light between two absorbing plates.
Result under test: the excitation decays as exp(-g A t), with
  g = (15/8) / (k0 L sqrt(pi ln(k0 L/2)))  for k0 L >> 1,
an estimate for a purely Doppler line: the parabolic trial mode leaves 15/8
about 3% above the exact limiting coefficient.
A: spontaneous emission rate; L: gap; k0: Doppler line-centre absorption
coefficient; g: escape factor, the escaping fraction of emissions in the
slowest mode. x: frequency offset in Doppler widths; a: natural half width
in the same unit. The integral equation and random walks test the formula.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, toeplitz
from scipy.special import expn, voigt_profile


def holstein_slab(depth):
    return 15 / 8 / (depth * np.sqrt(np.pi * np.log(depth / 2)))


def slab_mode(depth, cells=400):
    """Slowest mode from cell-averaged photon transfer probabilities."""
    x = np.linspace(0, 5.5, 276)
    weight = np.exp(-x**2)
    weight[0] *= 0.5
    weight /= weight.sum()
    cell_depth = depth / cells * np.exp(-x**2)
    # Nearly transparent frequencies are treated as fully escaping.
    keep = cell_depth > 1e-7
    cell_depth, weight = cell_depth[keep], weight[keep]
    e3 = expn(3, np.arange(cells + 1)[:, None] * cell_depth[None, :])
    transfer = np.empty(cells)
    transfer[0] = weight @ (1 - (0.5 - e3[1]) / cell_depth)
    second_difference = e3[:-2] - 2 * e3[1:-1] + e3[2:]
    transfer[1:] = (second_difference / (2 * cell_depth)) @ weight
    value, vector = eigh(np.eye(cells) - toeplitz(transfer),
                         subset_by_index=[0, 0])
    return value[0], np.abs(vector[:, 0])


def transmission(depth):
    """Doppler-emitted light that crosses a given line-centre depth."""
    edge = np.sqrt(np.log(depth))
    value = quad(lambda x: np.exp(-x*x - depth*np.exp(-x*x)), 0, 9,
                 points=[edge], epsabs=0, epsrel=1e-9, limit=300)[0]
    return 2 * value / np.sqrt(np.pi)


def propose_velocity(x, a, rng):
    """Rejection proposal for the absorbing atom's velocity along the ray."""
    y = np.abs(x)
    split = np.where(y > 1, y - 0.4, 0.0)
    angle = np.arctan((split - y) / a)
    left_mass = angle + np.pi / 2
    right_mass = (np.pi / 2 - angle) * np.exp(-split**2)
    left = rng.random(len(x)) < left_mass / (left_mass + right_mass)
    r = rng.random(len(x))
    theta = np.where(left, -np.pi/2 + r*left_mass,
                     angle + r*(np.pi/2 - angle))
    u = y + a * np.tan(theta)
    chance = np.exp(np.where(left, 0.0, split**2) - u**2)
    accepted = rng.random(len(x)) < chance
    return np.where(x < 0, -u, u), accepted


def directions(count, rng):
    mu = rng.uniform(-1, 1, count)
    phi = rng.uniform(0, 2*np.pi, count)
    side = np.sqrt(1 - mu**2)
    return np.column_stack((side*np.cos(phi), side*np.sin(phi), mu))


def photon_walk(depth, mode, seed, count=8000, a=None, radius=None, burn=0):
    """Return escape factor, relative standard error and mean flight/L.
    With a given, scattering conserves frequency in the atom's rest frame;
    otherwise every emission has a fresh Doppler frequency."""
    rng = np.random.default_rng(seed)
    cell = rng.choice(len(mode), size=count, p=mode/mode.sum())
    position = np.zeros((count, 3))
    position[:, 2] = (cell + rng.random(count)) / len(mode)
    if radius is not None:
        position[:, 0] = radius*np.sqrt(1 - rng.random(count)**(2/3))
    x = rng.normal(0, np.sqrt(0.5), count)
    ray = directions(count, rng)
    emissions = np.zeros(count, dtype=int)
    finished = []
    path_sum, absorptions = 0.0, 0
    while len(x):
        size = len(x)
        new_ray = directions(size, rng)
        gauss = rng.normal(0, np.sqrt(0.5), size)
        if a is None:
            accepted = np.ones(size, dtype=bool)
            new_x = gauss
            profile = np.exp(-new_x**2)
        else:
            u, accepted = propose_velocity(x, a, rng)
            cosine = np.clip(np.sum(ray*new_ray, axis=1), -1, 1)
            new_x = x - u + u*cosine + gauss*np.sqrt(1 - cosine**2)
            profile = np.sqrt(np.pi)*voigt_profile(new_x, np.sqrt(0.5), a)
        step = rng.exponential(size=size) / (depth*profile)
        new_position = position + new_ray*step[:, None]
        inside = (new_position[:, 2] > 0) & (new_position[:, 2] < 1)
        if radius is not None:
            inside &= np.sum(new_position[:, :2]**2, axis=1) < radius**2
        emissions += accepted
        absorbed = accepted & inside
        escaped = accepted & ~inside
        path_sum += step[absorbed].sum()
        absorptions += absorbed.sum()
        position[absorbed] = new_position[absorbed]
        ray[absorbed] = new_ray[absorbed]
        x[absorbed] = new_x[absorbed]
        if escaped.any():
            finished.append(emissions[escaped])
            alive = ~escaped
            position, ray = position[alive], ray[alive]
            x, emissions = x[alive], emissions[alive]
    totals = np.concatenate(finished)
    residual = totals[totals > burn] - burn
    error = residual.std(ddof=1)/np.sqrt(len(residual))/residual.mean()
    return 1/residual.mean(), error, path_sum/absorptions


# Rounded argon line data and typical low-pressure reactor parameters.
wavelength = 107e-9
A = 1.2e8
weight_ratio = 3
mass = 40*const.atomic_mass
pressure_mtorr, temperature = 10.0, 400.0
gap, chamber_radius = 0.05, 0.15
density = pressure_mtorr*1e-3*const.torr/(const.k*temperature)
speed = np.sqrt(2*const.k*temperature/mass)
k0 = weight_ratio*wavelength**3*density*A/(8*np.pi**1.5*speed)
depth = k0*gap
a = A*wavelength/(4*np.pi*speed)

# Average the resonant cross-section of individual atoms over velocity.
atom_average = quad(lambda u: np.exp(-u*u)/np.sqrt(np.pi)*a*a/(u*u+a*a),
                    -6, 6, points=[-a, 0, a], limit=300)[0]
k_atoms = density*weight_ratio*wavelength**2/(2*np.pi)*atom_average
assert abs(k_atoms/k0 - 1) < 0.01

# The asymptotic transmission must improve as optical depth grows.
def edge_transmission(t):
    return 1/(t*np.sqrt(np.pi*np.log(t)))

trans_exact = transmission(depth)
trans_formula = edge_transmission(depth)
large_error = abs(edge_transmission(1e8)/transmission(1e8) - 1)
assert large_error < 0.025
assert large_error < abs(trans_formula/trans_exact - 1)

# Fourier-space energy of the parabola tests the real-space coefficient.
fourier = quad(lambda q: 16*(np.sin(q)-q*np.cos(q))**2/(np.pi*q**5),
               1e-3, 300, limit=1500)[0]
coefficient = np.pi/2*fourier/(16/15)
assert abs(coefficient - 15/8) < 1e-3

g_formula = holstein_slab(depth)
g_mode, mode = slab_mode(depth)
g_coarse, _ = slab_mode(depth, 200)
assert abs(g_coarse/g_mode - 1) < 0.02
assert abs(g_mode/g_formula - 1) < 0.15
g_deep, _ = slab_mode(1e4)
assert abs(g_deep/holstein_slab(1e4) - 1) < 0.10
assert (abs(g_deep/holstein_slab(1e4) - 1)
        < abs(g_mode/g_formula - 1))
g_thin, _ = slab_mode(0.01)
assert g_thin > 0.9

# Fourfold A also multiplies optical depth by four.
g_strong, _ = slab_mode(4*depth)
strong_ratio = g_mode/(4*g_strong)
assert 1 < strong_ratio < 1.3

g_walk, walk_error, mean_flight = photon_walk(depth, mode, 11, count=10000)
# Four per cent allows for sampling noise and the finite spatial cells.
assert abs(g_walk/g_mode - 1) < 0.04
g_atom, atom_error, _ = photon_walk(depth, mode, 12, a=a, burn=300)
g_side, side_error, _ = photon_walk(depth, mode, 13,
                                  radius=chamber_radius/gap, burn=300)
tau_formula = 1/(A*g_formula)
tau_mode = 1/(A*g_mode)
tau_atom = 1/(A*g_atom)
assert min(tau_formula, tau_mode, tau_atom) > 1e-6
flight_time = mean_flight*gap/const.c
assert flight_time*A < 0.05

# Rough plasma values used only to size collisional mixing.
electron_density = 1e11
mixing_coefficient = 2e-7
mixing_rate = electron_density*mixing_coefficient
dipole_size = density*(wavelength/(2*np.pi))**3

print(f"wavelength, rounded: {wavelength*1e9:.0f} nm")
print(f"A, rough: {A:.1e} s^-1")
print(f"natural lifetime: {1e9/A:.2f} ns")
print(f"pressure: {pressure_mtorr:.0f} mTorr")
print(f"gas temperature: {temperature:.0f} K")
print(f"gap: {gap*100:.0f} cm")
print(f"chamber radius: {chamber_radius*100:.0f} cm")
print(f"atomic mass, rounded: {mass/const.atomic_mass:.0f} u")
print(f"upper/lower statistical weight: {weight_ratio:d}")
print(f"gas density: {density*1e-6:.3e} cm^-3")
print(f"thermal speed v0: {speed:.1f} m/s")
print(f"line-centre k0: {k0/100:.2f} cm^-1")
print(f"line-centre mean free path: {1e6/k0:.1f} um")
print(f"optical depth k0 L: {depth:.1f}")
print(f"natural width parameter a: {a:.5f}")
print(f"k0 from atom average / formula: {k_atoms/k0:.5f}")
print(f"transmission over L, integral: {trans_exact:.4e}")
print(f"transmission over L, asymptotic: {trans_formula:.4e}")
print(f"asymptotic transmission error at depth 1e8: {large_error:.4f}")
print(f"slab coefficient from Fourier integral: {coefficient:.5f}")
print(f"Holstein escape factor: {g_formula:.4e}")
print(f"mean emissions, Holstein: {1/g_formula:.1f}")
print(f"trapped lifetime, Holstein: {tau_formula*1e6:.3f} us")
print(f"integral-equation escape factor: {g_mode:.4e}")
print(f"mean emissions, integral equation: {1/g_mode:.1f}")
print(f"trapped lifetime, integral equation: {tau_mode*1e6:.3f} us")
print(f"integral equation / Holstein g: {g_mode/g_formula:.4f}")
print(f"same g ratio at depth 1e4: {g_deep/holstein_slab(1e4):.4f}")
print(f"escape factor at depth 0.01: {g_thin:.4f}")
print(f"Doppler-only lifetime ratio, A four times larger: {strong_ratio:.4f}")
print(f"fresh-frequency walk g: {g_walk:.4e}")
print(f"its relative standard error: {walk_error:.4f}")
print(f"atom-frame walk g, natural wings included: {g_atom:.4e}")
print(f"its relative standard error: {atom_error:.4f}")
print(f"atom-frame trapped lifetime: {tau_atom*1e6:.3f} us")
print(f"atom-frame / integral-equation lifetime: {tau_atom/tau_mode:.4f}")
print(f"finite-radius / wide-slab g: {g_side/g_mode:.4f}")
print(f"finite-radius relative standard error: {side_error:.4f}")
print(f"mean flight before reabsorption: {mean_flight*gap*1000:.3f} mm")
print(f"mean flight time before reabsorption: {flight_time*1e12:.3f} ps")
print(f"atom travel in natural lifetime: {speed/A*1e6:.3f} um")
print(f"resonance-collision scale N(lambda/2pi)^3: {dipole_size:.3e}")
print(f"electron density, rough: {electron_density:.1e} cm^-3")
print(f"mixing coefficient, rough: {mixing_coefficient:.1e} cm^3/s")
print(f"electron-mixing time: {1e6/mixing_rate:.1f} us")
print(f"mixing rate / trapped decay rate: {mixing_rate*tau_mode:.4f}")
print(f"fraction left after 1 us, trapped: {np.exp(-1e-6/tau_mode):.4f}")
print(f"fraction left after 1 us, untrapped: {np.exp(-1e-6*A):.3e}")
print("no test failed")
```

Output:

```
wavelength, rounded: 107 nm
A, rough: 1.2e+08 s^-1
natural lifetime: 8.33 ns
pressure: 10 mTorr
gas temperature: 400 K
gap: 5 cm
chamber radius: 15 cm
atomic mass, rounded: 40 u
upper/lower statistical weight: 3
gas density: 2.414e+14 cm^-3
thermal speed v0: 407.8 m/s
line-centre k0: 58.61 cm^-1
line-centre mean free path: 170.6 um
optical depth k0 L: 293.0
natural width parameter a: 0.00251
k0 from atom average / formula: 0.99718
transmission over L, integral: 7.8075e-04
transmission over L, asymptotic: 8.0780e-04
asymptotic transmission error at depth 1e8: 0.0139
slab coefficient from Fourier integral: 1.87498
Holstein escape factor: 1.6164e-03
mean emissions, Holstein: 618.6
trapped lifetime, Holstein: 5.155 us
integral-equation escape factor: 1.6763e-03
mean emissions, integral equation: 596.6
trapped lifetime, integral equation: 4.971 us
integral equation / Holstein g: 1.0370
same g ratio at depth 1e4: 1.0255
escape factor at depth 0.01: 0.9795
Doppler-only lifetime ratio, A four times larger: 1.1464
fresh-frequency walk g: 1.6813e-03
its relative standard error: 0.0100
atom-frame walk g, natural wings included: 1.6396e-03
its relative standard error: 0.0143
atom-frame trapped lifetime: 5.082 us
atom-frame / integral-equation lifetime: 1.0224
finite-radius / wide-slab g: 1.0841
finite-radius relative standard error: 0.0152
mean flight before reabsorption: 0.443 mm
mean flight time before reabsorption: 1.478 ps
atom travel in natural lifetime: 3.398 um
resonance-collision scale N(lambda/2pi)^3: 1.192e-03
electron density, rough: 1.0e+11 cm^-3
mixing coefficient, rough: 2.0e-07 cm^3/s
electron-mixing time: 50.0 us
mixing rate / trapped decay rate: 0.0994
fraction left after 1 us, trapped: 0.8178
fraction left after 1 us, untrapped: 7.668e-53
no test failed
```
